**Midplane gas temperature with power-law thermal conductivity**

For uniform heating between equal plates, the program tests T_m = T_w[1 + (s+1)Q]^(1/(s+1)), with Q = qL²/(8κ_wT_w). Here T_m and T_w are the midplane and plate temperatures, q is the heating power per volume, L is the gap, κ_w is the conductivity at T_w, and s is its temperature exponent. The program asserts that the formula and its full profile agree with numerical solutions of the conduction problem for five values of s, including the exponential case s = −1. It also asserts the weak-heating expansion, the finite conductivity integral for s < −1, the result for cosine heating, the solution with wall jumps, and the one-way energy flux of a Maxwellian gas. For the argon example the output, rounded to whole kelvins, gives a midplane temperature of 411 K between plates at 300 K, against 425 K for constant conductivity. Cosine heating of equal total power, which is strongest at the midplane, raises the temperature there to 438 K; heating concentrated near the plates would lower it instead. With uniform heating, the estimated wall jump raises it to 413 K at 1 Torr and to 433 K at 0.1 Torr. The jump formula is approximate: a linearized BGK kinetic model gives a jump about 14% larger, which puts the midplane near 436 K at 0.1 Torr.

## Check in Python

```python
"""Midplane temperature of a uniformly heated gas between equal plates.

Result under test:
    T_m = T_w * (1 + (s+1)*Q)**(1/(s+1)),  Q = q*L**2/(8*kappa_w*T_w)
T_w: plate temperature; L: gap; q: heating power per volume;
kappa(T) = kappa_w*(T/T_w)**s: thermal conductivity; s: its exponent.
For s = -1 the result is T_w*exp(Q).
Numerical boundary problems use x/L in [0,1], T/T_w and J*L/(kappa_w*T_w),
where J is the heat flux. Physical calculations use SI units internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import i0


def temperature_ratio(s, heating, surface_ratio=1.0):
    """Formula for T/T_w; heating is Q times the local profile factor."""
    if abs(s + 1) < 1e-12:
        return surface_ratio * np.exp(heating)
    return (surface_ratio**(s + 1) + (s + 1) * heating)**(1 / (s + 1))


def surface_ratio_from_jump(c):
    """Positive solution of t - 1 = c*sqrt(t)."""
    return ((c + np.sqrt(c*c + 4)) / 2)**2


def uniform(x):
    return np.ones_like(x)


def cosine(x):
    return np.pi / 2 * np.sin(np.pi * x)


def solve_gap(s, Q, shape=uniform, jump_length=0.0):
    """Solve the original conduction problem; jump_length is in units of L."""
    def equations(x, y):
        temperature, flux = y
        return np.vstack((-flux * temperature**(-s), 8 * Q * shape(x)))

    def boundaries(left, right):
        return np.array([
            left[0] - 1 + jump_length * np.sqrt(left[0]) * left[1],
            right[0] - 1 - jump_length * np.sqrt(right[0]) * right[1]])

    x = np.linspace(0, 1, 101)
    guess = np.vstack((1 + 4*Q*x*(1-x), 8*Q*(x-0.5)))
    result = solve_bvp(equations, boundaries, x, guess,
                       tol=1e-8, max_nodes=20000)
    assert result.success, result.message
    return result.sol


# Profile, symmetry and wall flux from the original boundary problem.
positions = np.linspace(0, 1, 41)
largest_profile_error = 0.0
for s_test, Q_test in [(0.7, 0.4), (0.5, 3.0), (0.0, 1.2),
                       (-1.0, 1.0), (-2.0, 0.5)]:
    numerical = solve_gap(s_test, Q_test)
    local_heating = Q_test * (1 - 4*(positions - 0.5)**2)
    predicted = temperature_ratio(s_test, local_heating)
    error = np.max(np.abs(numerical(positions)[0] / predicted - 1))
    largest_profile_error = max(largest_profile_error, error)
    assert error < 1e-6
    assert abs(numerical(0.5)[1]) < 1e-6
    assert abs(numerical(1.0)[1] - 4*Q_test) < 1e-6

# Weak-heating expansion: the remainder must be of third order.
Q_small = 0.02
weak = solve_gap(0.7, Q_small)(0.5)[0]
assert abs(weak - (1 + Q_small - 0.7*Q_small**2/2)) < Q_small**3

# Finite ceiling of the conductivity integral for s < -1.
for s_test in (-2.0, -3.0):
    ceiling = quad(lambda t: t**s_test, 1, np.inf)[0]
    assert abs(ceiling - 1/abs(s_test + 1)) < 1e-8

# Cosine heating with the same total power.
cosine_midplane = solve_gap(0.7, 0.8, shape=cosine)(0.5)[0]
assert abs(cosine_midplane - temperature_ratio(0.7, 4*0.8/np.pi)) < 1e-6

# Wall jump, on a case where it is large.
jump_test = 0.1
jump_solution = solve_gap(0.7, 0.8, jump_length=jump_test)
surface_test = surface_ratio_from_jump(4*0.8*jump_test)
assert abs(jump_solution(0.0)[0] - surface_test) < 1e-6
assert abs(jump_solution(0.5)[0]
           - temperature_ratio(0.7, 0.8, surface_test)) < 1e-6

# One-way Maxwellian energy flux in units p*sqrt(k_B*T/m).
# The two velocity components along the wall contribute k_B*T in all.
energy_flux = quad(lambda v: v*(v*v/2 + 1)*np.exp(-v*v/2)
                   / np.sqrt(2*np.pi), 0, np.inf)[0]
assert abs(energy_flux - np.sqrt(8/np.pi)/2) < 1e-9


def side_wall_loss(radius_over_gap, cells_per_gap=30):
    """Fractional fall of the central conductivity integral.

    Finite volumes in a cylinder, with plates and side wall at T_w.
    """
    h = 1 / cells_per_gap
    nr = int(round(radius_over_gap * cells_per_gap))
    nz = cells_per_gap - 1
    index = np.arange(nr)
    centre = index + 0.5
    inner = index / centre
    outer = (index + 1) / centre
    diagonal = inner + outer
    diagonal[-1] += outer[-1]
    radial = diags([-inner[1:], diagonal, -outer[:-1]], [-1, 0, 1])
    axial = diags([-np.ones(nz-1), 2*np.ones(nz), -np.ones(nz-1)],
                  [-1, 0, 1])
    matrix = (kron(radial, identity(nz)) + kron(identity(nr), axial)) / h**2
    field = spsolve(matrix.tocsc(), np.ones(nr*nz)).reshape(nr, nz)
    return 1 - 8*field[0, nz//2]


narrow_loss = side_wall_loss(1.0)
narrow_series = 32/np.pi**3/i0(np.pi)
assert abs(narrow_loss/narrow_series - 1) < 0.03  # grid and series cut-off

# Illustrative parameters for argon; the gas heating is an assumed value.
gap_cm, radius_cm = 3.0, 15.0
wall_K, pressure_torr = 300.0, 1.0
heating_mW_cm3, kappa_mW_cmK, exponent = 20.0, 0.18, 0.7
accommodation, flow_sccm, mass_u = 0.8, 100.0, 39.948

gap = gap_cm * 1e-2
radius = radius_cm * 1e-2
heating = heating_mW_cm3 * 1e3
kappa_wall = kappa_mW_cmK * 0.1
pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass

Q = heating*gap**2/(8*kappa_wall*wall_K)
midplane_K = wall_K*temperature_ratio(exponent, Q)
quarter_K = wall_K*temperature_ratio(exponent, 0.75*Q)
wall_flux = heating*gap/2
wall_gradient = wall_flux/kappa_wall

# Integrate in SI units from the predicted midplane to the plate.
shot = solve_ivp(
    lambda x, y: [-y[1]/(kappa_wall*(y[0]/wall_K)**exponent), heating],
    (0, gap/2), [midplane_K, 0.0], rtol=1e-10, atol=1e-9)
assert shot.success
assert abs(shot.y[0, -1] - wall_K) < 1e-4

density_wall = pressure/(const.k*wall_K)*1e-6
density_mid = pressure/(const.k*midplane_K)*1e-6
constant_K = wall_K*temperature_ratio(0.0, Q)
low_exponent_K = wall_K*temperature_ratio(0.5, Q)
high_exponent_K = wall_K*temperature_ratio(0.9, Q)
weak_K = wall_K*(1 + Q - exponent*Q**2/2)
cosine_K = wall_K*temperature_ratio(exponent, 4*Q/np.pi)

mean_speed = np.sqrt(8*const.k*wall_K/(np.pi*mass))
wall_factor = (2-accommodation)/accommodation


def jump_case(p_torr):
    p = p_torr*const.torr
    c = wall_factor*wall_flux/(p*mean_speed)
    surface = surface_ratio_from_jump(c)
    length_cm = wall_factor*kappa_wall*wall_K/(p*mean_speed)*100
    middle = temperature_ratio(exponent, Q, surface)
    return c, length_cm, wall_K*(surface-1), wall_K*middle


wide_loss = side_wall_loss(radius/gap)
assert 0 < wide_loss < 1e-4
side_fall_K = midplane_K - wall_K*temperature_ratio(exponent, Q*(1-wide_loss))

total_power = heating*np.pi*radius**2*gap
flow_mol_s = flow_sccm*1e-6/60*const.atm/(const.R*const.zero_Celsius)
flow_power = flow_mol_s*2.5*const.R*(midplane_K-wall_K)

print(f"Largest relative profile error in tests: {largest_profile_error:.1e}")
print(f"Gap: {gap_cm:.1f} cm")
print(f"Plate radius: {radius_cm:.1f} cm")
print(f"Plate temperature: {wall_K:.1f} K")
print(f"Pressure: {pressure_torr:.1f} Torr")
print(f"Gas heating: {heating_mW_cm3:.1f} mW/cm3")
print(f"Conductivity at plate temperature: {kappa_mW_cmK:.2f} mW/(cm K)")
print(f"Conductivity exponent s: {exponent:.1f} (dimensionless)")
print(f"Heating parameter Q: {Q:.4f} (dimensionless)")
print(f"Bracket 1+(s+1)Q: {1+(exponent+1)*Q:.4f} (dimensionless)")
print(f"Heat flux to each plate: {wall_flux*0.1:.1f} mW/cm2")
print(f"Temperature gradient at plate: {wall_gradient/100:.1f} K/cm")
print(f"Midplane temperature: {midplane_K:.1f} K")
print(f"Midplane thermal energy k_B*T: {midplane_K*const.k/const.e:.4f} eV")
print(f"Midplane temperature rise: {midplane_K-wall_K:.1f} K")
print(f"Temperature halfway from midplane to plate: {quarter_K:.1f} K")
print(f"Plate temperature from SI integration: {shot.y[0,-1]:.4f} K")
print(f"Gas density at plate: {density_wall:.3e} cm^-3")
print(f"Gas density at midplane: {density_mid:.3e} cm^-3")
print(f"Midplane/plate density ratio: {density_mid/density_wall:.3f}")
print(f"Midplane, constant conductivity: {constant_K:.1f} K")
print(f"Midplane, second-order expansion: {weak_K:.1f} K")
print(f"Midplane, s=0.5: {low_exponent_K:.1f} K")
print(f"Midplane, s=0.9: {high_exponent_K:.1f} K")
print(f"Midplane, cosine heating at equal power: {cosine_K:.1f} K")
print(f"Argon atomic mass: {mass_u:.3f} u")
print(f"Mean atomic speed at plate temperature: {mean_speed:.1f} m/s")
print(f"Accommodation coefficient: {accommodation:.1f} (dimensionless)")
for p_torr in (pressure_torr, pressure_torr/10):
    c, length_cm, jump_K, middle_K = jump_case(p_torr)
    print(f"At {p_torr:.1f} Torr, jump parameter c: {c:.5f}")
    print(f"At {p_torr:.1f} Torr, jump length: {length_cm:.4f} cm")
    print(f"At {p_torr:.1f} Torr, wall jump: {jump_K:.2f} K")
    print(f"At {p_torr:.1f} Torr, midplane with jump: {middle_K:.1f} K")
print(f"Side-wall loss for radius equal to gap: {100*narrow_loss:.1f} %")
print(f"Side-wall fall of central temperature: {side_fall_K:.1e} K")
print(f"Total gas heating: {total_power:.1f} W")
print(f"Gas flow: {flow_sccm:.0f} sccm")
print(f"Upper estimate of heat carried by flow: {flow_power:.3f} W")
print(f"Flow heat/total heating: {100*flow_power/total_power:.2f} %")
print("checks complete")
```

It prints:

```
Largest relative profile error in tests: 7.2e-11
Gap: 3.0 cm
Plate radius: 15.0 cm
Plate temperature: 300.0 K
Pressure: 1.0 Torr
Gas heating: 20.0 mW/cm3
Conductivity at plate temperature: 0.18 mW/(cm K)
Conductivity exponent s: 0.7 (dimensionless)
Heating parameter Q: 0.4167 (dimensionless)
Bracket 1+(s+1)Q: 1.7083 (dimensionless)
Heat flux to each plate: 30.0 mW/cm2
Temperature gradient at plate: 166.7 K/cm
Midplane temperature: 411.1 K
Midplane thermal energy k_B*T: 0.0354 eV
Midplane temperature rise: 111.1 K
Temperature halfway from midplane to plate: 385.5 K
Plate temperature from SI integration: 300.0000 K
Gas density at plate: 3.219e+16 cm^-3
Gas density at midplane: 2.349e+16 cm^-3
Midplane/plate density ratio: 0.730
Midplane, constant conductivity: 425.0 K
Midplane, second-order expansion: 406.8 K
Midplane, s=0.5: 414.7 K
Midplane, s=0.9: 407.8 K
Midplane, cosine heating at equal power: 437.9 K
Argon atomic mass: 39.948 u
Mean atomic speed at plate temperature: 398.7 m/s
Accommodation coefficient: 0.8 (dimensionless)
At 1.0 Torr, jump parameter c: 0.00846
At 1.0 Torr, jump length: 0.0152 cm
At 1.0 Torr, wall jump: 2.55 K
At 1.0 Torr, midplane with jump: 413.1 K
At 0.1 Torr, jump parameter c: 0.08465
At 0.1 Torr, jump length: 0.1524 cm
At 0.1 Torr, wall jump: 26.49 K
At 0.1 Torr, midplane with jump: 432.6 K
Side-wall loss for radius equal to gap: 18.9 %
Side-wall fall of central temperature: 1.6e-04 K
Total gas heating: 42.4 W
Gas flow: 100 sccm
Upper estimate of heat carried by flow: 0.172 W
Flow heat/total heating: 0.40 %
checks complete
```
